**Question.** In a volatility diagram, the logarithm of each vapour pressure is plotted against $\log p_{\mathrm{O_2}}$. Why are the lines straight, and why does a suboxide vapour such as SiO peak where metal and oxide coexist? And what is the "isomolar line" that is said to limit an oxide heated without a reactive gas? I would like to see it worked through for Mg–O at 1800 K.

---

**Answer.** The slopes follow from the chemical potential of the metal, the peak from a change of sign of the slope, and the isomolar limit from counting atoms.

## Premises and conventions

- The temperature $T$ is fixed and uniform, and all phases are in equilibrium.
- The gases are ideal. I write $p_i$ for the partial pressure of species $i$ divided by $p^\circ = 1$ bar, so $p_i$ is a pure number and $\mu_i=\mu_i^\circ+RT\ln p_i$. For oxygen I abbreviate $P\equiv p_{\mathrm{O_2}}$.
- The possible condensed phases are the pure metal M and one stoichiometric oxide MO$_x$, with $x>0$. Their chemical potentials $\mu_{\mathrm M}^{c}$ and $\mu_{\rm ox}$ (per formula unit) are taken as independent of pressure.
- A gas species has the formula M$_k$O$_y$. The gas includes M atoms and O$_2$.

## Step 1: the slopes

Equilibrium between a molecule and its constituents requires

$$\mu_i=k\,\mu_{\mathrm M}+y\,\mu_{\mathrm O},\qquad \mu_{\mathrm O}=\tfrac12\left(\mu^\circ_{\mathrm{O_2}}+RT\ln P\right).$$

Inserting the ideal-gas expression for $\mu_i$ gives

$$RT\ln p_i=k\,\mu_{\mathrm M}+y\,\mu_{\mathrm O}-\mu_i^\circ .$$

Since $d\mu_{\mathrm O}/d\ln P=RT/2$, differentiation yields

$$\frac{d\ln p_i}{d\ln P}=\frac{k}{RT}\frac{d\mu_{\mathrm M}}{d\ln P}+\frac y2 .$$

The condensed phase determines the remaining derivative.

**Over the metal**, $\mu_{\mathrm M}=\mu_{\mathrm M}^{c}$ is constant, so

$$\frac{d\ln p_i}{d\ln P}=\frac y2 .$$

**Over the oxide**, $\mu_{\mathrm M}+x\mu_{\mathrm O}=\mu_{\rm ox}$ is constant. Hence $d\mu_{\mathrm M}/d\ln P=-xRT/2$, and

$$\boxed{\frac{d\ln p_i}{d\ln P}=\frac{y-kx}{2}\equiv s_i}$$

Both slopes are constants, so the lines are straight. Changing from natural to decimal logarithms rescales both axes equally and leaves the slopes unchanged.

## Step 2: the boundary and the maximum

Metal and oxide coexist when $\mu_{\mathrm M}^{c}+x\mu_{\mathrm O}=\mu_{\rm ox}$. Define the standard Gibbs energy of M + $\tfrac x2$ O$_2$ → MO$_x$ as

$$\Delta G_f=\mu_{\rm ox}-\mu_{\mathrm M}^{c}-\tfrac x2\mu^\circ_{\mathrm{O_2}} .$$

The coexistence condition then becomes

$$\ln P_b=\frac{2\,\Delta G_f}{xRT}.$$

For $P>P_b$ the sum $\mu_{\mathrm M}^{c}+x\mu_{\mathrm O}$ exceeds $\mu_{\rm ox}$, so the oxide is stable; for $P<P_b$ the metal is. At $P_b$ both phases give the same $\mu_{\mathrm M}$, so the two branches of $\ln p_i$ meet there.

For a metal-bearing species ($k\ge1$) there are four cases:

| Composition | Slope over M | Slope over MO$_x$ | Shape |
|---|---|---|---|
| $y=0$ | zero | negative | plateau, then fall |
| $0<y<kx$ | positive | negative | peak at $P_b$ |
| $y=kx$ | positive | zero | rise, then plateau |
| $y>kx$ | positive | positive | rise throughout |

A sharp peak at the boundary therefore requires $0<y<kx$: the molecule contains oxygen, but less per metal atom than the oxide. For SiO between condensed Si and SiO$_2$, $k=y=1$ and $x=2$, so the slopes are $+\tfrac12$ and $-\tfrac12$.

## Step 3: the oxygen balance

Now charge a closed vessel with MO$_x$, optionally some O$_2$, and optionally a carrier gas that does not react. Nothing else supplies or removes M or O. Suppose that oxide remains and is the only condensed phase.

Let $n_{\rm ox}$ be the remaining amount of oxide and $n_i$ the amounts of the gas species. The vessel contains

$$n_{\mathrm M}=n_{\rm ox}+\sum_i k_in_i,\qquad n_{\mathrm O}=x\,n_{\rm ox}+\sum_i y_in_i .$$

Subtracting $x$ times the first from the second eliminates the condensed oxide:

$$n_{\mathrm O}-x\,n_{\mathrm M}=\sum_i(y_i-k_ix)\,n_i .$$

The left side is fixed by the charge. It equals twice the amount of added O$_2$, so it cannot be negative. All gases share one volume and temperature, so $n_i\propto p_i$, and

$$X(P)\equiv 2\sum_i s_i\,p_i\;\ge\;0,$$

with equality if no O$_2$ was added. The sum includes O$_2$ ($s=1$) and any O atoms ($s=\tfrac12$); the slope law covers them with $k=0$. The carrier gas is left out.

Applying the slope law to each term gives

$$\frac{dX}{d\ln P}=2\sum_i s_i^2\,p_i>0 .$$

Thus $X$ rises strictly with $P$. On the extended oxide branch it tends to $-\infty$ as $P\to0$, because M atoms have $s=-x/2<0$, and to $+\infty$ as $P\to\infty$, because of O$_2$. It has one zero, $P^*$. The oxide is stable there if $P^*>P_b$, which I now take as a premise. Then:

- oxide alone, with or without the carrier, gives $P=P^*$;
- oxide with added O$_2$ gives $P>P^*$;
- a state over the oxide with $P<P^*$ requires a net removal of oxygen or addition of metal, for example by a reducing gas.

**The line itself.** If the gas consists of O$_2$ and one species with $s_i<0$, then $X\ge0$ reads

$$p_i\le\frac{2P}{kx-y}.$$

Equality is the isomolar line, with slope 1 in the logarithmic diagram. It meets the falling oxide branch of $p_i$ at $P^*$. With more species, $X=0$ replaces this two-species line.

**A minimum comes with it.** Let $\Pi=\sum_ip_i$ be the total pressure of all species except the carrier. Then

$$\frac{d\Pi}{d\ln P}=\sum_i s_ip_i=\frac X2,\qquad \frac{d^2\Pi}{(d\ln P)^2}=\sum_i s_i^2p_i>0 .$$

So over the oxide, $\Pi$ has its minimum at $P^*$.

## Illustration: a model of Mg–O at 1800 K

Take condensed Mg and MgO ($x=1$) and the gases O$_2$, O, Mg, MgO and Mg$_2$O. This choice of species and the following values are assumed, so the results belong to the model:

- $\Delta G_f=$ −400 kJ/mol for Mg + ½ O$_2$ → MgO, all metal and oxide condensed;
- Mg pressure over condensed Mg: $p_s=$ 15 bar;
- Mg$_2$O pressure at the metal–oxide boundary: $p_m=$ 0.001 bar;
- 135 kJ/mol for the standard Gibbs energy of ½ O$_2$ → O;
- 340 kJ/mol for that of MgO(condensed) → MgO(gas).

**Boundary.** $P_b=\exp(2\Delta G_f/RT)=$ 6.10 × 10⁻²⁴.

**Oxide branches.** Mg and Mg$_2$O both have $s=-\tfrac12$, while MgO has $s=0$. Therefore

$$p_{\mathrm{Mg}}=p_s\sqrt{P_b/P},\qquad p_{\mathrm{Mg_2O}}=p_m\sqrt{P_b/P},\qquad p_{\mathrm O}=K_{\mathrm O}\sqrt P,$$

where $K_{\mathrm O}=$ 1.21 × 10⁻⁴ follows from $\exp(-\Delta G/RT)$ for ½ O$_2$ → O. The same exponential for the evaporation of MgO gives its constant pressure.

**Isomolar point.** With $K=(p_s+p_m)\sqrt{P_b}$, the condition $X=0$ is

$$2P+K_{\mathrm O}\sqrt P=\frac{K}{\sqrt P}.$$

Set $P=P_0z$ with $P_0=(K/2)^{2/3}$, the solution without O atoms. Multiplying by $\sqrt P$ and dividing by $K=2P_0^{3/2}$ gives

$$z^{3/2}+bz=1,\qquad b=\frac{K_{\mathrm O}}{2\sqrt{P_0}} .$$

Here $P_0=$ 7.00 × 10⁻⁸ and $b=$ 0.229. The root is $z=$ 0.864, so $P^*=P_0z=$ 6.05 × 10⁻⁸. This lies above $P_b$, as required.

The table compares the boundary, the isomolar point, and a state with enough added O$_2$ to give $P=$ 0.01. All entries are in bar.

| Pressure | Boundary $P_b$ | Isomolar $P^*$ | Added O$_2$ |
|---|---|---|---|
| O$_2$ | 6.10 × 10⁻²⁴ | 6.05 × 10⁻⁸ | 0.01 |
| O | 2.99 × 10⁻¹⁶ | 2.97 × 10⁻⁸ | 1.21 × 10⁻⁵ |
| Mg | 15 | 1.51 × 10⁻⁷ | 3.70 × 10⁻¹⁰ |
| Mg$_2$O | 0.001 | 1.00 × 10⁻¹¹ | 2.47 × 10⁻¹⁴ |
| MgO | 1.36 × 10⁻¹⁰ | 1.36 × 10⁻¹⁰ | 1.36 × 10⁻¹⁰ |
| Total $\Pi$ | 15.0 | 2.41 × 10⁻⁷ | 0.0100 |

Mg$_2$O has its peak in the first column, since its slope over the metal is $+\tfrac12$. Mg has the end of its plateau there. At the boundary $X<0$, so a charge of MgO, with or without O$_2$, does not reach that state. **MgO heated alone settles at $P^*=$ 6.05 × 10⁻⁸ bar of O$_2$ and 1.51 × 10⁻⁷ bar of Mg, where the total vapour pressure over the oxide is lowest, 2.41 × 10⁻⁷ bar.**